# Coupling of Two Degenerate Excited States and Their Dipole Strengths: test program

```python
# Result under test: two degenerate excited states |1>, |2> at energy E0,
# coupled by a real V, have eigenstates at E0 + V and E0 - V with dipole
# strengths (a + b)^2/2 and (a - b)^2/2 from a common ground state g.
# Symbols: a = <1|D|g>, b = <2|D|g> (atomic units, one polarization),
# delta = detuning of |1> from |2>, S = squared dipole amplitude of a line,
# A = spontaneous emission rate, T = temperature as an energy.
# Example energies are round values, meant only as orders of magnitude for tin
# ions in an extreme-ultraviolet source. The dipole amplitudes are illustrative:
# they give the upper line an oscillator strength near 11, more than expected
# for a tin ion, so its rate and lifetime are not tin values either.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

hartree_eV = const.physical_constants["Hartree energy in eV"][0]
time_au = const.physical_constants["atomic unit of time"][0]
alpha = const.fine_structure
eV_nm = const.h * const.c / const.e * 1e9


def spectrum(hamiltonian, dipole):
    """Energies (ascending) and strengths from diagonalization."""
    energies, vectors = np.linalg.eigh(hamiltonian)
    return energies, np.abs(vectors.conj().T @ dipole) ** 2


def pair(E0, V, delta=0.0):
    return np.array([[E0 + delta / 2, V], [np.conj(V), E0 - delta / 2]])


def detuned_strengths(a, b, V, delta):
    """Derived formula: lower and upper strengths."""
    W = np.sqrt(V**2 + delta**2 / 4)
    shift = ((a*a - b*b) * delta / 2 + 2*a*b*V) / (2 * W)
    mean = (a*a + b*b) / 2
    return np.array([mean - shift, mean + shift])


# Main formula, sum rules, signs, phase and detuning on random cases
rng = np.random.default_rng(7)
for _ in range(100):
    a, b = rng.uniform(-2, 2, 2)
    V = rng.uniform(0.2, 3)
    E0 = rng.uniform(5, 10)
    delta = rng.uniform(-4, 4)
    chi = rng.uniform(0, 2 * np.pi)
    d = np.array([a, b])
    E, S = spectrum(pair(E0, V), d)
    assert np.allclose(E, [E0 - V, E0 + V], atol=1e-11)
    assert np.allclose(S, [(a-b)**2/2, (a+b)**2/2], atol=1e-11)
    assert np.isclose(S.sum(), a*a + b*b, atol=1e-11)
    assert np.isclose(E @ S, E0*(a*a + b*b) + 2*a*b*V, atol=1e-10)
    E_neg, S_neg = spectrum(pair(E0, -V), d)
    assert np.allclose(S_neg, S[::-1], atol=1e-11)
    E_flip, S_flip = spectrum(pair(E0, -V), np.array([a, -b]))
    assert np.allclose(E_flip, E) and np.allclose(S_flip, S, atol=1e-11)
    _, S_phase = spectrum(pair(E0, V * np.exp(1j * chi)), d)
    expected = (a*a + b*b)/2 + np.array([-1, 1]) * a*b*np.cos(chi)
    assert np.allclose(S_phase, expected, atol=1e-11)
    _, S_det = spectrum(pair(E0, V, delta), d)
    assert np.allclose(S_det, detuned_strengths(a, b, V, delta), atol=1e-11)

# Small-detuning law for equal amplitudes
_, S_small = spectrum(pair(0.0, 6.0, 0.1), np.array([1.0, 1.0]))
assert np.isclose(S_small[0], 0.1**2 / (8 * 6.0**2), rtol=1e-3)


# Full-space test: two-dimensional oscillator with coupling lam*x*y.
# Its two first excited states are degenerate and coupled by V = lam/2.
def oscillator_strengths(V, angle, size=10):
    n = np.arange(size)
    x = np.diag(np.sqrt(n[1:] / 2), 1)
    x = x + x.T
    one = np.eye(size)
    X, Y = np.kron(x, one), np.kron(one, x)
    number = np.diag(n.astype(float))
    H = np.kron(number, one) + np.kron(one, number) + 2 * V * X @ Y
    _, vec = np.linalg.eigh(H)
    D = np.cos(angle) * X + np.sin(angle) * Y
    return (vec[:, 1:3].T @ D @ vec[:, 0]) ** 2


angle = 0.3
amp_x, amp_y = np.cos(angle) / np.sqrt(2), np.sin(angle) / np.sqrt(2)
simple = np.array([(amp_x - amp_y)**2 / 2, (amp_x + amp_y)**2 / 2])
simple_errors, mixed_errors = [], []
for V in (0.02, 0.01):
    full = oscillator_strengths(V, angle)
    c = V / 2
    mixed = simple * np.array([(1 + c)**2, (1 - c)**2])
    simple_errors.append(np.abs(full / simple - 1))
    mixed_errors.append(np.abs(full / mixed - 1))
first_order = simple_errors[0] / simple_errors[1]
second_order = mixed_errors[0] / mixed_errors[1]
assert np.all((first_order > 1.9) & (first_order < 2.1))
assert np.all((second_order > 3.8) & (second_order < 4.3))
dark_plus = oscillator_strengths(0.02, np.pi / 4)
dark_minus = oscillator_strengths(0.02, -np.pi / 4)
assert dark_plus[0] < 1e-12 and dark_plus[1] > 0.4
assert dark_minus[1] < 1e-12 and dark_minus[0] > 0.4

# Photon directions and polarizations: dipole along z, explicit transverse
# polarization vectors, summed and integrated over the sphere.
def polarization_sum(theta):
    e_theta = np.array([np.cos(theta), 0.0, -np.sin(theta)])
    e_phi = np.array([0.0, 1.0, 0.0])
    return (e_theta[2]**2 + e_phi[2]**2) * np.sin(theta)


angular = 2 * np.pi * quad(polarization_sum, 0, np.pi)[0]
assert np.isclose(angular / (2 * np.pi), 4 / 3, rtol=1e-10)


def emission_rate(energy_eV, strength):
    omega = energy_eV / hartree_eV
    return 4 / 3 * alpha**3 * omega**3 * strength / time_au


# Worked example
E0, V, a, b, T = 86.0, 6.0, 1.0, 0.8, 30.0
dipole = np.array([a, b])
E, S = spectrum(pair(E0, V), dipole)
wave = eV_nm / E
rates = emission_rate(E, S)
mean_energy = E @ S / S.sum()
_, S_equal = spectrum(pair(E0, V), np.array([a, a]))
_, S_reversed = spectrum(pair(E0, -V), dipole)
assert S_equal[0] < 1e-12
band = 13.5 * np.array([0.99, 1.01])
assert band[0] < wave[1] < band[1]

# Thermal emission: thin lines, then a uniform slab of finite optical depth
power = rates * E * np.exp(-E / T)
thin_ratio = power[0] / power[1]
thin_formula = (E[0]/E[1])**4 * S[0]/S[1] * np.exp((E[1]-E[0])/T)
assert np.isclose(thin_ratio, thin_formula, rtol=1e-10)
absorption = E * S * (1 - np.exp(-E / T))
tau_strong = 5.0
tau = tau_strong * absorption / absorption[1]
planck = E**3 / np.expm1(E / T)
slab = planck * (1 - np.exp(-tau))
slab_ratio = slab[0] / slab[1]
escape = [quad(lambda s, t=t: np.exp(-t * s), 0, 1)[0] for t in tau]
assert np.isclose(slab_ratio, thin_ratio * escape[0] / escape[1], rtol=1e-8)

# Neglected effects
detuning = 4.0
E_up, S_up = spectrum(pair(E0, V, detuning), dipole)
E_down, S_down = spectrum(pair(E0, V, -detuning), dipole)
dark_detuning = V * (a*a - b*b) / (a*b)
_, S_dark = spectrum(pair(E0, V, dark_detuning), dipole)
assert S_dark[0] < 1e-12
third_energy, third_coupling = 106.0, 2.0
H3 = np.array([[E0, V, third_coupling], [V, E0, 0.0],
               [third_coupling, 0.0, third_energy]])
E3, S3 = spectrum(H3, np.array([a, b, 0.0]))
ground_mix = V / (2 * E0)
S_ground = S * np.array([(1 + ground_mix)**2, (1 - ground_mix)**2])
width_eV = const.hbar * rates[1] / const.e

print(f"Uncoupled energy E0: {E0:.1f} eV")
print(f"Coupling V: {V:.1f} eV")
print(f"Amplitude a: {a:.2f} a.u.")
print(f"Amplitude b: {b:.2f} a.u.")
print(f"Temperature T: {T:.1f} eV")
print(f"Lower line energy: {E[0]:.2f} eV")
print(f"Upper line energy: {E[1]:.2f} eV")
print(f"Lower line wavelength: {wave[0]:.3f} nm")
print(f"Upper line wavelength: {wave[1]:.3f} nm")
print(f"2% band edges: {band[0]:.3f}, {band[1]:.3f} nm")
print(f"Lower strength: {S[0]:.4f} a.u.")
print(f"Upper strength: {S[1]:.4f} a.u.")
print(f"Total strength: {S.sum():.4f} a.u.")
print(f"Lower share of total strength: {100*S[0]/S.sum():.2f} %")
print(f"Strength-weighted mean energy: {mean_energy:.3f} eV")
print(f"Equal a=b=1, lower strength: {abs(S_equal[0]):.4f} a.u.")
print(f"Equal a=b=1, upper strength: {S_equal[1]:.4f} a.u.")
print(f"V reversed, lower strength: {S_reversed[0]:.4f} a.u.")
print(f"V reversed, upper strength: {S_reversed[1]:.4f} a.u.")
print(f"Lower emission rate: {rates[0]:.3e} 1/s")
print(f"Upper emission rate: {rates[1]:.3e} 1/s")
print(f"Lower radiative lifetime: {1e12/rates[0]:.2f} ps")
print(f"Upper radiative lifetime: {1e12/rates[1]:.3f} ps")
print(f"Thin power ratio lower/upper: {thin_ratio:.5f} (no unit)")
print(f"Strong-line optical depth: {tau[1]:.2f} (no unit)")
print(f"Weak-line optical depth: {tau[0]:.4f} (no unit)")
print(f"Slab peak ratio lower/upper: {slab_ratio:.5f} (no unit)")
print(f"Detuning tried, both signs: {detuning:.1f} eV")
print(f"Detuning +, lower strength: {S_up[0]:.4f} a.u.")
print(f"Detuning -, lower strength: {S_down[0]:.4f} a.u.")
print(f"Detuning -, lower share: {100*S_down[0]/S_down.sum():.2f} %")
print(f"Detuned upper line energy: {E_up[1]:.3f} eV")
print(f"Detuned upper wavelength: {eV_nm/E_up[1]:.3f} nm")
print(f"Detuning for exact darkness: {dark_detuning:.2f} eV")
print(f"Third level energy: {third_energy:.1f} eV")
print(f"Third level coupling: {third_coupling:.1f} eV")
print(f"With third level, lower strength: {S3[0]:.4f} a.u.")
print(f"With third level, upper strength: {S3[1]:.4f} a.u.")
print(f"Strength of third line: {S3[2]:.4f} a.u.")
print(f"With third level, upper energy: {E3[1]:.3f} eV")
print(f"With third level, upper wavelength: {eV_nm/E3[1]:.3f} nm")
print(f"Ground mixing c: {ground_mix:.4f} (no unit)")
print(f"Ground mixing, lower strength: {S_ground[0]:.4f} a.u.")
print(f"Ground mixing, upper strength: {S_ground[1]:.4f} a.u.")
print(f"Upper natural width: {width_eV:.3e} eV")
print(f"Natural width / splitting: {width_eV/(E[1]-E[0]):.2e} (no unit)")
print("Oscillator test, error ratio on halving V (lower line):")
print(f"  without ground mixing: {first_order[0]:.3f} (no unit)")
print(f"  with ground mixing: {second_order[0]:.3f} (no unit)")
print("verified")
```

Printed output:

```
Uncoupled energy E0: 86.0 eV
Coupling V: 6.0 eV
Amplitude a: 1.00 a.u.
Amplitude b: 0.80 a.u.
Temperature T: 30.0 eV
Lower line energy: 80.00 eV
Upper line energy: 92.00 eV
Lower line wavelength: 15.498 nm
Upper line wavelength: 13.477 nm
2% band edges: 13.365, 13.635 nm
Lower strength: 0.0200 a.u.
Upper strength: 1.6200 a.u.
Total strength: 1.6400 a.u.
Lower share of total strength: 1.22 %
Strength-weighted mean energy: 91.854 eV
Equal a=b=1, lower strength: 0.0000 a.u.
Equal a=b=1, upper strength: 2.0000 a.u.
V reversed, lower strength: 1.6200 a.u.
V reversed, upper strength: 0.0200 a.u.
Lower emission rate: 1.089e+10 1/s
Upper emission rate: 1.341e+12 1/s
Lower radiative lifetime: 91.86 ps
Upper radiative lifetime: 0.746 ps
Thin power ratio lower/upper: 0.01053 (no unit)
Strong-line optical depth: 5.00 (no unit)
Weak-line optical depth: 0.0524 (no unit)
Slab peak ratio lower/upper: 0.05164 (no unit)
Detuning tried, both signs: 4.0 eV
Detuning +, lower strength: 0.0041 a.u.
Detuning -, lower strength: 0.1180 a.u.
Detuning -, lower share: 7.19 %
Detuned upper line energy: 92.325 eV
Detuned upper wavelength: 13.429 nm
Detuning for exact darkness: 2.70 eV
Third level energy: 106.0 eV
Third level coupling: 2.0 eV
With third level, lower strength: 0.0223 a.u.
With third level, upper strength: 1.5999 a.u.
Strength of third line: 0.0178 a.u.
With third level, upper energy: 91.860 eV
With third level, upper wavelength: 13.497 nm
Ground mixing c: 0.0349 (no unit)
Ground mixing, lower strength: 0.0214 a.u.
Ground mixing, upper strength: 1.5089 a.u.
Upper natural width: 8.827e-04 eV
Natural width / splitting: 7.36e-05 (no unit)
Oscillator test, error ratio on halving V (lower line):
  without ground mixing: 2.031 (no unit)
  with ground mixing: 4.042 (no unit)
verified
```
